# Direct, Raman and Orbach Spin-Lattice Rates for Kramers and Non-Kramers Doublets: a program that tests the result

```python
"""Spin-lattice relaxation of a ground doublet in an isotropic Debye solid.

Result under test (hbar = k_B = 1, energies in kelvin):
  S=1   (non-Kramers): direct ~ B^2 T, Raman ~ T^7
  S=3/2 (Kramers)    : direct ~ B^4 T, Raman ~ T^9
  both               : Orbach ~ gap^3 / (exp(gap/T) - 1)
Model: H = -D Sz^2 + b.S + lam * sum_k e_k Q_k
  b = g mu_B B (Zeeman energy vector), gap = (2S-1) D, lam = strain coupling,
  e_k = five traceless strain components, Q_k = five quadrupole operators,
  C = strain spectral constant: spectral density of each e_k is C * omega^3.
Rates 1/T1 are sums of upward and downward transition rates.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import zeta, factorial

pi = np.pi


def spin_matrices(S):
    m = np.arange(S, -S - 1, -1)
    raising = np.diag(np.sqrt(S * (S + 1) - m[1:] * (m[1:] + 1)), 1)
    return ((raising + raising.T) / 2 + 0j,
            (raising - raising.T) / 2j, np.diag(m) + 0j)


def quadrupoles(S):
    x, y, z = spin_matrices(S)
    one = np.eye(len(x))
    return np.array([x @ z + z @ x, y @ z + z @ y, x @ x - y @ y,
                     x @ y + y @ x,
                     (3 * z @ z - S * (S + 1) * one) / np.sqrt(3)])


def strain_components(e):
    """Five components from strain tensors of shape (..., 3, 3)."""
    trace = np.trace(e, axis1=-2, axis2=-1)
    return np.stack([e[..., 0, 2], e[..., 1, 2],
                     (e[..., 0, 0] - e[..., 1, 1]) / 2, e[..., 0, 1],
                     np.sqrt(3) / 2 * (e[..., 2, 2] - trace / 3)], axis=-1)


def spectral_constant(density, vt, vl, hbar):
    return (3 / vt**5 + 2 / vl**5) / (120 * pi**2 * density * hbar**3)


# ---------- model parameters ----------
density, vt, vl, atoms = 3000.0, 3000.0, 5000.0, 6e28
gap, lam, g_factor, field, angle = 200.0, 100.0, 2.0, 0.1, pi / 4
C = spectral_constant(density, vt, vl, const.hbar) * const.k**4
v_mean = ((2 / vt**3 + 1 / vl**3) / 3) ** (-1 / 3)
debye = const.hbar * v_mean * (6 * pi**2 * atoms) ** (1 / 3) / const.k
mu_B = const.physical_constants["Bohr magneton"][0]
b_example = g_factor * mu_B * field / const.k
per_second = const.k / const.hbar


def bose(w, T):
    return 1 / np.expm1(w / T)


# ---------- closed formulas ----------
def direct_formula(S, b, T):
    c, s = np.cos(angle), np.sin(angle)
    if S == 1:
        return 32 * pi * C * lam**2 * b**2 * c**2 * T
    return 648 * pi * C * lam**2 * b**4 * s**2 * c**2 * T / gap**2


def raman_formula(S, T, coupling=lam):
    if S == 1:
        return (16 * pi * C**2 * coupling**4 / gap**2
                * factorial(6) * zeta(6) * T**7)
    return (1152 * pi * C**2 * coupling**4 / gap**4
            * factorial(8) * zeta(8) * T**9)


def orbach_formula(S, T, coupling=lam):
    return ((2 if S == 1 else 24) * pi * C * coupling**2 * gap**3
            * bose(gap, T))


# ---------- rates from exact spin eigenstates ----------
def eigen_system(S, b):
    x, y, z = spin_matrices(S)
    H = (-gap / (2 * S - 1) * z @ z
         + b * (np.sin(angle) * x + np.cos(angle) * z))
    E, U = np.linalg.eigh(H)
    return E, U.conj().T @ quadrupoles(S) @ U


def direct_numeric(S, b, T):
    E, Q = eigen_system(S, b)
    w = E[1] - E[0]
    strength = np.sum(abs(Q[:, 1, 0])**2)
    return 2 * pi * lam**2 * C * w**3 * strength / np.tanh(w / (2 * T))


def two_phonon_numeric(S, b, T, coupling=lam, points=8001):
    """Second-order golden rule, all intermediate states, decay width kept."""
    E, Q = eigen_system(S, b)
    width = np.zeros(len(E))
    for e in range(2, len(E)):
        width[e] = (2 * pi * C * coupling**2 * gap**3 * (1 + bose(gap, T))
                    * np.sum(abs(Q[:, :2, e])**2))
    scale = width[2]
    total = 0.0
    for i, f in ((0, 1), (1, 0)):
        low = max(E[f] - E[i], 0.0) + 1e-4
        u = np.linspace(np.arcsinh((low - gap) / scale),
                        np.arcsinh((debye - gap) / scale), points)
        w1 = gap + scale * np.sinh(u)          # absorbed phonon
        w2 = w1 + E[i] - E[f]                  # emitted phonon
        first = 1 / (E[i] + w1 - E[:, None]
                     + 0.5j * width[:, None] * (w1 / gap)**3)
        second = 1 / (E[i] - w2 - E[:, None])
        A = (np.einsum('le,ke,ew->lkw', Q[:, f, :], Q[:, :, i], first,
                       optimize=True)
             + np.einsum('ke,le,ew->lkw', Q[:, f, :], Q[:, :, i], second,
                         optimize=True))
        weight = (C**2 * w1**3 * w2**3 * bose(w1, T) * (bose(w2, T) + 1)
                  * np.sum(abs(A)**2, axis=(0, 1)))
        total += (2 * pi * coupling**4
                  * simpson(weight * scale * np.cosh(u), x=u))
    return total


# ---------- test: strain tensor form equals the five-component form ----------
rng = np.random.default_rng(3)
R = rng.normal(size=(3, 3))
R = R + R.T
R -= np.eye(3) * np.trace(R) / 3
for S in (1, 1.5):
    sp = np.array(spin_matrices(S))
    tensor_form = np.einsum('ij,iab,jbc->ac', R, sp, sp)
    assert np.allclose(tensor_form, np.einsum(
        'k,kab->ab', strain_components(R), quadrupoles(S)))

# ---------- test: spectral constant from an explicit sum over modes ----------
n_max = 25
r = np.arange(-n_max, n_max + 1)
grid = np.array(np.meshgrid(r, r, r)).reshape(3, -1).T.astype(float)
length = np.linalg.norm(grid, axis=1)
inside = (length > 0) & (length <= n_max)
grid, length = grid[inside], length[inside]
unit = grid / length[:, None]
p1 = np.cross(unit, [1.0, np.sqrt(2), np.sqrt(3)])
p1 /= np.linalg.norm(p1, axis=1)[:, None]
p2 = np.cross(unit, p1)
w_max = 2 * pi * n_max
covariance = np.zeros((5, 5))
for pol, speed in ((p1, 1.0), (p2, 1.0), (unit, 5 / 3)):
    q = 2 * pi * length
    keep = speed * q <= w_max
    outer = unit[:, :, None] * pol[:, None, :]
    strain = q[:, None, None] * (outer + outer.transpose(0, 2, 1)) / 2
    comp = strain_components(strain)[keep]
    covariance += (comp / (2 * speed * q[keep])[:, None]).T @ comp
expected = spectral_constant(1.0, 1.0, 5 / 3, 1.0) * w_max**4 / 4
mode_error = np.max(abs(covariance / expected - np.eye(5)))
assert mode_error < 0.03      # finite number of lattice modes

# ---------- test: time-reversal rules on random operators, spin 5/2 ----------
Uy = expm(-1j * pi * spin_matrices(2.5)[1])


def random_operator(parity):
    M = rng.normal(size=(6, 6)) + 1j * rng.normal(size=(6, 6))
    M = M + M.conj().T
    return (M + parity * Uy @ M.conj() @ Uy.conj().T) / 2


H_even, V1, V2 = (random_operator(1) for _ in range(3))
Z_odd = random_operator(-1)
levels, vec = np.linalg.eigh(H_even)
a = vec[:, 0]
b_bra = (Uy @ a.conj()).conj()
P = vec[:, 2:4] @ vec[:, 2:4].conj().T
assert abs(levels[1] - levels[0]) < 1e-10
assert abs(b_bra @ V1 @ a) < 1e-10
assert abs(b_bra @ Z_odd @ a) + abs(a.conj() @ Z_odd @ a) > 1e-3
X21, X12 = b_bra @ V2 @ P @ V1 @ a, b_bra @ V1 @ P @ V2 @ a
assert abs(X21) > 1e-3 and abs(X21 + X12) < 1e-10
assert abs(b_bra @ V1 @ P @ Z_odd @ a - b_bra @ Z_odd @ P @ V1 @ a) < 1e-10


# ---------- test: Raman amplitude from a spin with two quantized modes -------
def mode_amplitude(S, k, l, w, g=1e-3, levels_kept=4):
    """Effective |a,1,0> -> |b,0,1> element over g^2; gap is 1 here."""
    z = spin_matrices(S)[2]
    Q = quadrupoles(S)
    d, n = len(z), levels_kept
    H_spin = (S**2 * np.eye(d) - z @ z) / (2 * S - 1)
    low = np.diag(np.sqrt(np.arange(1, n)), 1)
    number, one, pos = np.diag(np.arange(n)), np.eye(n), low + low.T

    def product(A, B, D):
        return np.kron(A, np.kron(B, D))
    H = (product(H_spin, one, one)
         + w * product(np.eye(d), number, one)
         + w * product(np.eye(d), one, number)
         + g * product(Q[k], pos, one) + g * product(Q[l], one, pos))
    E, U = np.linalg.eigh(H)
    model = [s * n * n + n1 * n + n2
             for s in (0, d - 1) for n1, n2 in ((1, 0), (0, 1))]
    chosen = np.argsort(np.sum(abs(U[model])**2, axis=0))[-4:]
    block = U[np.ix_(model, chosen)]
    H_eff = block @ np.diag(E[chosen]) @ np.linalg.inv(block)
    return H_eff[3, 0] / g**2


w_test = 0.3
amp_nk = mode_amplitude(1, 0, 0, w_test)
amp_kr = mode_amplitude(1.5, 0, 2, w_test)
amp_same = mode_amplitude(1.5, 0, 0, w_test)
pred_nk = 2 * (-0.5) / (w_test**2 - 1)
pred_kr = 2 * w_test * 3 / (w_test**2 - 1)
assert abs(amp_nk / pred_nk - 1) < 1e-3
assert abs(amp_kr / pred_kr - 1) < 1e-3
assert abs(amp_same) < 1e-6


# ---------- test: Orbach rate from the eigenvalues of a rate matrix ----------
def orbach_rates(S, T, weights):
    """Slowest eigenvalue and the branching formula, for weighted couplings."""
    Q = quadrupoles(S) * np.asarray(weights)[:, None, None]
    d = Q.shape[1]
    n = bose(gap, T)
    K = np.zeros((d, d))
    branching = 0.0
    for e in range(1, d - 1):
        gam = {s: 2 * pi * C * lam**2 * gap**3 * np.sum(abs(Q[:, s, e])**2)
               for s in (0, d - 1)}
        for s, value in gam.items():
            K[s, e] += value * (n + 1)
            K[e, e] -= value * (n + 1)
            K[e, s] += value * n
            K[s, s] -= value * n
        branching += 2 * n * gam[0] * gam[d - 1] / (gam[0] + gam[d - 1])
    decay = np.sort(-np.linalg.eigvals(K).real)
    return decay[1], branching


for S in (1, 1.5):
    slow, branch = orbach_rates(S, 20.0, np.ones(5))
    assert abs(slow / orbach_formula(S, 20.0) - 1) < 1e-3
    assert abs(branch / orbach_formula(S, 20.0) - 1) < 1e-3
slow, branch = orbach_rates(1.5, 20.0, [0.5, 0.5, 1, 1, 1])
assert abs(slow / branch - 1) < 1e-3

# ---------- tests: direct, Raman and resonant rates ----------
b_small = 1e-3
field_power, raman_power, ratio_1K, resonance, field_shift = {}, {}, {}, {}, {}
for S in (1, 1.5):
    d1 = direct_numeric(S, b_example, 2.0)
    d2 = direct_numeric(S, 2 * b_example, 2.0)
    field_power[S] = np.log2(d2 / d1)
    assert abs(d1 / direct_formula(S, b_example, 2.0) - 1) < 0.01
    t1 = two_phonon_numeric(S, b_small, 1.0)
    t2 = two_phonon_numeric(S, b_small, 2.0)
    raman_power[S] = np.log2(t2 / t1)
    ratio_1K[S] = t1 / raman_formula(S, 1.0)
    assert abs(ratio_1K[S] - 1) < 0.02     # terms of order (T/gap)^2 remain
    resonance[S] = (two_phonon_numeric(S, b_small, 20.0, coupling=30.0)
                    / orbach_formula(S, 20.0, coupling=30.0))
    assert abs(resonance[S] - 1) < 0.02    # off-resonant part remains
    field_shift[S] = (two_phonon_numeric(S, b_example, 6.0)
                      / two_phonon_numeric(S, b_small, 6.0) - 1)
    assert abs(field_shift[S]) < 0.01
assert abs(field_power[1] - 2) < 0.03 and abs(field_power[1.5] - 4) < 0.03
assert abs(raman_power[1] - 7) < 0.05 and abs(raman_power[1.5] - 9) < 0.05

# ---------- worked example ----------
T_dr = brentq(lambda T: np.log(direct_formula(1.5, b_example, T)
                               / raman_formula(1.5, T)), 0.5, 20)
T_ro = brentq(lambda T: np.log(raman_formula(1.5, T)
                               / orbach_formula(1.5, T)), 4, 15)
print(f"mass density = {density:.0f} kg/m^3")
print(f"transverse, longitudinal speed = {vt:.0f}, {vl:.0f} m/s")
print(f"atom density = {atoms:.1e} m^-3")
print(f"Debye temperature = {debye:.1f} K")
print(f"gap = {gap:.0f} K, strain coupling = {lam:.0f} K")
print(f"g = {g_factor:.1f}, B = {field:.2f} T, "
      f"angle = {np.degrees(angle):.0f} deg")
print(f"Zeeman energy b = {b_example:.5f} K")
print(f"strain constant C = {C:.4e} K^-4")
print(f"k_B/hbar = {per_second:.5e} s^-1 per K")
print(f"6! zeta(6) = {factorial(6) * zeta(6):.3f}")
print(f"8! zeta(8) = {factorial(8) * zeta(8):.2f}")
print(f"mode sum: largest error / expected variance = {mode_error:.4f}")
print("two-mode diagonalization, gap = 1, omega = 0.3:")
print(f" S=1   xz,xz: {amp_nk.real:.5f}, formula {pred_nk:.5f}")
print(f" S=3/2 xz,x2-y2: {amp_kr.real:.5f}, formula {pred_kr:.5f}")
print(f" S=3/2 xz,xz: magnitude {abs(amp_same):.1e}")
for S, name in ((1, "S=1"), (1.5, "S=3/2")):
    E, Q = eigen_system(S, b_example)
    print(f"{name}: doublet splitting = {E[1] - E[0]:.5f} K")
    print(f"{name}: sum |Q_ba|^2 = {np.sum(abs(Q[:, 1, 0])**2):.4e}")
    print(f"{name}: field exponent, direct = {field_power[S]:.4f}")
    print(f"{name}: T exponent, 1-2 K, Raman = {raman_power[S]:.4f}")
    print(f"{name}: integral/Raman law at 1 K = {ratio_1K[S]:.4f}")
    print(f"{name}: integral/Orbach, 20 K, coupling 30 K = "
          f"{resonance[S]:.4f}")
    print(f"{name}: field effect on integral at 6 K = {field_shift[S]:.1e}")
    excited_width = (4 if S == 1 else 24) * pi * C * lam**2 * gap**3
    print(f"{name}: width of excited level = {excited_width:.4f} K")
    print(f"{name}: T(K), direct, Raman, Orbach, 2-phonon integral (s^-1)")
    for T in (2.0, 6.0, 12.0, 20.0):
        values = [direct_formula(S, b_example, T), raman_formula(S, T),
                  orbach_formula(S, T), two_phonon_numeric(S, b_example, T)]
        print(f" {T:4.0f} " + " ".join(f"{v * per_second:.3e}"
                                       for v in values))
print(f"S=3/2: direct = Raman at T = {T_dr:.2f} K")
print(f"S=3/2: Raman = Orbach at T = {T_ro:.2f} K")
print("verified")
```

Printed output:

```
mass density = 3000 kg/m^3
transverse, longitudinal speed = 3000, 5000 m/s
atom density = 6.0e+28 m^-3
Debye temperature = 386.8 K
gap = 200 K, strain coupling = 100 K
g = 2.0, B = 0.10 T, angle = 45 deg
Zeeman energy b = 0.13434 K
strain constant C = 1.1323e-13 K^-4
k_B/hbar = 1.30920e+11 s^-1 per K
6! zeta(6) = 732.487
8! zeta(8) = 40484.40
mode sum: largest error / expected variance = 0.0049
two-mode diagonalization, gap = 1, omega = 0.3:
 S=1   xz,xz: 1.09890, formula 1.09890
 S=3/2 xz,x2-y2: -1.97795, formula -1.97802
 S=3/2 xz,xz: magnitude 0.0e+00
S=1: doublet splitting = 0.18999 K
S=1: sum |Q_ba|^2 = 2.0000e+00
S=1: field exponent, direct = 2.0032
S=1: T exponent, 1-2 K, Raman = 7.0121
S=1: integral/Raman law at 1 K = 1.0028
S=1: integral/Orbach, 20 K, coupling 30 K = 1.0001
S=1: field effect on integral at 6 K = 1.4e-04
S=1: width of excited level = 0.1138 K
S=1: T(K), direct, Raman, Orbach, 2-phonon integral (s^-1)
    2 2.690e+02 1.978e-05 2.772e-34 2.002e-05
    6 8.069e+02 4.325e-02 2.487e-05 4.821e-02
   12 1.614e+03 5.536e+00 4.305e+02 4.404e+02
   20 2.690e+03 1.978e+02 3.383e+05 3.385e+05
S=3/2: doublet splitting = 0.28498 K
S=3/2: sum |Q_ba|^2 = 4.0608e-06
S=3/2: field exponent, direct = 4.0073
S=3/2: T exponent, 1-2 K, Raman = 9.0197
S=3/2: integral/Raman law at 1 K = 1.0045
S=3/2: integral/Orbach, 20 K, coupling 30 K = 0.9998
S=3/2: field effect on integral at 6 K = 2.6e-04
S=3/2: width of excited level = 0.6830 K
S=3/2: T(K), direct, Raman, Orbach, 2-phonon integral (s^-1)
    2 1.229e-03 7.870e-06 3.326e-33 8.032e-06
    6 3.686e-03 1.549e-01 2.985e-04 1.861e-01
   12 7.373e-03 7.931e+01 5.166e+03 5.351e+03
   20 1.229e-02 7.870e+03 4.060e+06 4.052e+06
S=3/2: direct = Raman at T = 3.76 K
S=3/2: Raman = Orbach at T = 8.26 K
verified
```
